Dear colleague,

The Gaffnian is a zero-energy state of a three-body repulsion at filling 2/5. I derive here its flux, the growth of its number of edge states, and the contradiction that arises if you take it to be a gapped phase whose quasiholes braid as its conformal field theory prescribes.

1. The model

Take an even number N of spin-polarised electrons in the lowest Landau level, with complex coordinates z_i and differences z_ij = z_i − z_j. With the Gaussian factor dropped, a state is an antisymmetric polynomial Ψ_F. The highest power of one coordinate is the number N_φ of flux quanta when the state is put on a sphere by stereographic projection. The Hamiltonian is

H = Σ_(i<j<k) [V₃ Q₃(ijk) + V₅ Q₅(ijk)],  V₃, V₅ > 0.  (1)

Here Q_L projects a triple onto relative angular momentum L, that is, onto degree L in the coordinates measured from the triple's centre of mass. Every term is non-negative, so a state has zero energy precisely when each projector annihilates it.

An antisymmetric polynomial is a symmetric one, Ψ_B, times the Vandermonde product:

Ψ_F = Ψ_B ∏_(i<j) z_ij.  (2)

For three particles the product has degree 3. The symmetric polynomials in three coordinates that sum to zero are generated by one of degree 2 and one of degree 3. Hence L = 3 + 2a + 3b with integers a, b ≥ 0, which gives L = 3, 5, 6, 7, … Shrink a triple towards its centre by a factor ε. Zero energy then means Ψ_F = O(ε⁶), or equivalently

Ψ_B = O(ε³).  (3)

Read as a state of bosons, such a Ψ_B is a zero mode of the projectors with L = 0 and 2.

2. The wave function

I use the known Kac weights, fusion rules, characters and null-vector equation of the Virasoro minimal models. The model M(3,5) has central charge c = 1 − 6(5 − 3)²/(3·5) = −3/5 and four primary fields, s = 1, 2, 3, 4, of weights

h_s = [(5 − 3s)² − 4]/60.  (4)

In this order I call them I, σ, τ and ψ; their weights are 0, −1/20, 1/5 and 3/4. The theory is non-unitary, because the stress tensor makes from the vacuum a state of squared norm c/2 < 0. The fusion rules we need are

ψ × ψ = I,  ψ × σ = τ,  σ × σ = τ × τ = I + τ.

When several fields shrink together by ε and fuse into one, a correlator scales as ε raised to the final weight minus the sum of the initial weights. A field of weight h at a distant point z contributes z^(−2h).

Define the Gaffnian by (2) and

Ψ_B = ⟨ψ(z₁)…ψ(z_N)⟩ ∏_(i<j) z_ij^(3/2).  (5)

Since ψ × ψ = I, the correlator has a single conformal block. For a close pair it behaves as z_ij^(−3/2), which the product cancels, so Ψ_B is regular and non-zero at z_i = z_j. Since there is a single block, an exchange multiplies Ψ_B by a constant, and the non-zero value of Ψ_B at z_i = z_j forces this constant to be 1.

Three ψ fields fuse to ψ. For a shrinking triple the correlator therefore scales as ε^(3/4 − 9/4) and the product as ε^(9/2). Together they give ε³, so (3) holds and the energy is zero.

For large z₁, Ψ_B grows with the power (3/2)(N − 1) − 3/2. It is thus a symmetric polynomial of that degree in each coordinate, and (2) adds N − 1. With the filling ν defined as the large-N limit of N/N_φ,

bosons: N_φ = 3N/2 − 3,  ν = 2/3;
fermions: N_φ = 5N/2 − 4,  ν = 2/5.  (6)

To make a quasihole at w, insert σ(w) in the correlator; for even N the insertions come in pairs. The product ψ(z)σ(w) behaves as z − w to the power 1/5 − 3/4 + 1/20 = −1/2, so a factor ∏_i (z_i − w)^(1/2) restores a polynomial. The scaling of triples is unchanged, and the energy is still zero. Each quasihole adds half a flux quantum. By (6) it is a deficit of 1/5 of an electron and has charge e/5, with e the elementary charge.

3. Counting the edge states

Confine a droplet of radius R by a parabolic potential. In the lowest Landau level this adds an energy linear in the total angular momentum, which commutes with H. Write the energy per unit of angular momentum as ħv/R, which defines the edge velocity v.

My premise for the edge is that, for N → ∞ at fixed excess angular momentum, the zero modes of (1) correspond one to one to the states of a chiral charge boson combined with one sector s of M(3,5). At temperature T define

t = ħv/(2πR k_B T),  q = exp(−2πt),  η(t) = q^(1/24) ∏_(n≥1) (1 − qⁿ).

Up to a power of q, the partition function of the zero modes at fixed charge is Z = χ_s/η. The factor 1/η counts the boson, and χ_s is the Rocha-Caridi character

χ_s(t) = [1/η(t)] Σ_k [q^((30k + 5 − 3s)²/60) − q^((30k + 5 + 3s)²/60)],  (7)

with k running over all integers. The growth of the count with angular momentum is encoded in the limit t → 0. Poisson summation gives, with m running over all integers,

Σ_k q^((30k + r)²/60) = (30t)^(−1/2) Σ_m exp(−πm²/(30t)) cos(πmr/15),

and Dedekind's identity reads η(t) = t^(−1/2) η(1/t). The cosines for r = 5 − 3s and r = 5 + 3s differ by 2 sin(πm/3) sin(πms/5). Combining m with −m, we obtain

χ_s(t) = [4/(√30 η(1/t))] Σ_(m≥1) sin(πm/3) sin(πms/5) exp(−πm²/(30t)).  (8)

For t → 0, 1/η(1/t) behaves as exp(π/(12t)). Term m then behaves as exp[−(2π/t)(h − c/24)] with h = (m² − 4)/60. The vacuum, h = 0, is the term m = 2. The dominant term is m = 1, which has the lowest weight h_min = −1/20. Therefore

χ_s(t) ≈ √(2/5) sin(πs/5) exp(πc_eff/(12t)),
c_eff = c − 24h_min = 3/5.  (9)

The boson adds π/(12t) to ln Z, so at leading order ln Z = (1 + c_eff)π/(12t) in every sector. The edge energy is U = k_B T² ∂(ln Z)/∂T. It circulates at speed v and carries the current J = vU/(2πR) = (1 + c_eff)π(k_B T)²/(12ħ). The thermal conductance of these modes is

κ = dJ/dT = (1 + c_eff) πk_B²T/(6ħ),  1 + c_eff = 8/5.  (10)

Equation (8) also gives the quantum dimensions. Define d_s as the coefficient of the vacuum term m = 2 in sector s, divided by that in sector I. Then d_s = sin(2πs/5)/sin(2π/5), or

d_I = 1,  d_σ = 1/g,  d_τ = −1/g,  d_ψ = −1,  (11)

where g = 2cos(π/5) = (1 + √5)/2 obeys g² = g + 1.

4. Four quasiholes

Put four quasiholes at 0, x, 1 and ∞; on a large sphere they can all be far apart. The first two fuse to I or τ, so there are two wave functions. We need their monodromy, the matrix that acts on them when x is continued analytically round a loop.

Let the electrons coincide in pairs in Ψ_B. Each pair fuses to I, leaving a single-valued factor times a block G(x) of ⟨σσσσ⟩. This linear map takes the two wave functions to the two blocks, so the wave functions are independent and share the monodromy of the blocks.

The field σ has a null vector at level two, which gives

[3/(2(2h_σ + 1))] G″ + [1/x + 1/(x − 1)] G′ − h_σ G/[x²(1 − x)²] = 0.  (12)

With h_σ = −1/20 the first coefficient is 5/3. Substituting G = [x(1 − x)]^(1/10) f removes the double poles and leaves the hypergeometric equation

x(1 − x) f″ + (4/5)(1 − 2x) f′ − (2/25) f = 0,

with solutions

f_I = ₂F₁(1/5, 2/5; 4/5; x),
f_τ = x^(1/5) ₂F₁(2/5, 3/5; 6/5; x).

The corresponding exponents of G at x = 0 are 1/10 = −2h_σ and 3/10 = h_τ − 2h_σ, which identifies the two fusion channels.

The equation is symmetric under x → 1 − x. For the column f = (f_I, f_τ), Gauss's connection formula gives f(x) = K f(1 − x), with

K₁₁ = Γ(4/5)Γ(1/5)/[Γ(3/5)Γ(2/5)],
K₁₂ = Γ(4/5)Γ(−1/5)/[Γ(1/5)Γ(2/5)],
K₂₁ = Γ(6/5)Γ(1/5)/[Γ(4/5)Γ(3/5)],
K₂₂ = Γ(6/5)Γ(−1/5)/[Γ(2/5)Γ(3/5)].

The reflection formula Γ(y)Γ(1 − y) = π/sin(πy) reduces these to

K₁₁ = g,  K₂₂ = −g,  K₁₂K₂₁ = −g,  (13)

so K² is the unit matrix. An anticlockwise loop round 0 multiplies each block by the phase that its exponent dictates. A loop round 1 does the same in the basis f(1 − x). The two monodromy matrices are thus

M₀ = exp(iπ/5) diag(1, μ),  M₁ = K M₀ K,  μ = exp(2πi/5).  (14)

5. The obstruction

By a gapped phase described by M(3,5) I mean one that satisfies two premises.

(i) For pinned, well-separated quasiholes, the two wave functions span the lowest level, and a gap separates it from all other states.

(ii) Adiabatic transport round a loop acts on this level as the monodromy matrix times a scalar.

By (i) and the adiabatic theorem, transport is unitary in the positive inner product of the electron states. By (ii), M₀ and M₁ are then multiples of unitary matrices. Each has two distinct eigenvalues, so its eigenprojectors are orthogonal projectors in that inner product.

The projectors onto channel I are P₀ = diag(1, 0) and P₁ = K P₀ K. If u₀ and u₁ are unit vectors in their ranges, then p_I = tr(P₀P₁) = |⟨u₀|u₁⟩|², which lies between 0 and 1 by the Cauchy–Schwarz inequality. It is the probability that you find the pair (x, 1) in channel I after preparing the pair (0, x) in channel I. The probability of finding τ instead is p_τ = 1 − p_I. But (13) and (11) give

p_I = K₁₁² = g² = d_I/d_σ² > 1,
p_τ = K₁₂K₂₁ = −g = d_τ/d_σ² < 0.  (15)

The negative quantum dimension d_τ has become a negative probability. Traces do not depend on the basis, so no choice of normalisation removes it, and no positive inner product makes both matrices unitary.

Premises (i) and (ii) are therefore incompatible: the Gaffnian cannot be a gapped phase with the braiding of M(3,5). If you grant (ii), the gapped level of (i) is excluded. If you grant (i), the adiabatic braiding must differ from the monodromy of the wave functions.

A further consequence needs neither premise. Take x along a figure of eight with monodromy W = M₀M₁⁻¹, whose determinant is 1. Apart from the common phase, which cancels in W, each M_j equals μ + (1 − μ)P_j. Multiplying out,

tr W = 2 + |1 − μ|²(p_I − 1) = 2 + 4g sin²(π/5) = 2 + √5.  (16)

Since this exceeds 2, the eigenvalues are real numbers Λ and 1/Λ, with

Λ = [tr W + √((tr W)² − 4)]/2 > 1.  (17)

Two combinations of the wave functions return from the loop multiplied by Λ and 1/Λ. The ratio of their norms changes by Λ², however far apart the quasiholes stay. Their overlap matrix thus cannot approach a constant matrix times a scalar function at large separation.

6. A numerical illustration

Take the model (1) with N = 2000 electrons in a field B = 10 T at T = 0.2 K, with an assumed edge velocity v = 5000 m/s. The results are those of the model's zero modes and do not depend on V₃ or V₅.

By (6) the Gaffnian has N_φ = 4996. As a droplet it has the radius of its outermost orbital, R = √(2N_φħ/(eB)) = 811 nm, so t = 0.0375. Summing (7) directly for s = 1 gives χ₁ = 24.6. Inserting this in the first line of (9) and solving for c_eff gives 0.60005, against the limit 3/5. The leading-order conductance (10) is κ = 3.03 × 10⁻¹³ W/K, four times the value you would get by putting c in place of c_eff.

On the sphere, four quasiholes raise the flux to 4998 quanta. Their would-be probabilities (15) are p_I = 2.618 and p_τ = −1.618. One figure of eight has the eigenvalues 3.985 and 0.251, whose moduli stand in the ratio 15.9, where a unitary braiding requires the ratio 1.